# How long does oxygen take to diffuse across 100 nm silica?

**Question**

I am stuck on an exercise about oxygen molecules dissolved in silica glass. The diffusivity is given as

\[
D(T)=2.7\times10^{-4}\,\exp\!\left(-\frac{1.16\ \text{eV}}{k_BT}\right)\ \text{cm}^2/\text{s},
\]

and I have to show that diffusion across a 100 nm film at 1273 K takes about 15 milliseconds.

I can put numbers into \(L^2/D\), but I don't see why that is the time it "takes". From a random walk, \(\langle x^2\rangle=2Dt\), I would have said \(L^2/2D\), and I have also met \(L^2/6D\) for a membrane. Which is right, and what has happened in the film after 15 ms? If the film sits on silicon, which consumes the oxygen, does the answer change?

**Answer**

All three times are legitimate, but they answer different questions. The 15 ms is \(\tau=L^2/D\), the time after which the film is close to its final state. I first evaluate it, then show what it means.

**The number**

The thermal energy is

\[
k_BT=(8.6173\times10^{-5}\ \text{eV/K})(1273\ \text{K})=0.1097\ \text{eV},
\]

so \(E/k_BT=10.5744\) (using the unrounded \(k_BT\)), and the Boltzmann factor is \(e^{-10.5744}=2.556\times10^{-5}\). Hence

\[
D=(2.7\times10^{-4})(2.556\times10^{-5})=6.90\times10^{-9}\ \text{cm}^2/\text{s}.
\]

Since \(D\) is in cm²/s, the thickness must be in cm: \(L=100\ \text{nm}=1.0\times10^{-5}\ \text{cm}\). Then

\[
\tau=\frac{L^2}{D}=\frac{1.0\times10^{-10}\ \text{cm}^2}{6.90\times10^{-9}\ \text{cm}^2/\text{s}}=0.0145\ \text{s}=14.5\ \text{ms},
\]

which is about 15 ms.

**Why \(L^2/D\) sets the scale**

Let \(u(x,t)\) be the oxygen concentration divided by its value at the inlet face \(x=0\). I assume that the film starts empty, that the inlet equilibrates at once with the gas (\(u=1\) there), that \(D\) is uniform, and that the glass network neither traps nor exchanges oxygen. Then \(u_t=D\,u_{xx}\), where subscripts denote derivatives.

With \(y=x/L\) and \(s=t/\tau\), we have \(u_t=u_s/\tau\) and \(u_{xx}=u_{yy}/L^2\). Therefore

\[
u_s=\frac{D\tau}{L^2}\,u_{yy}=u_{yy}.
\]

No parameter is left in the equation. Any crossing time is \(L^2/D\) times a pure number, which depends on the far face and on what you call "across". At fixed temperature and fixed far-face condition in these variables, doubling the thickness quadruples the time. This holds for the blocked and absorbing faces below. It does not hold exactly for a reacting silicon interface, whose scaled condition itself changes with \(L\).

**Blocked far face: what has happened at \(t=\tau\)**

Suppose first that no oxygen leaves at \(x=L\), so \(u_y=0\) at \(y=1\). The final state is \(u=1\) everywhere. The deficit \(v=1-u\) obeys

\[
v_s=v_{yy},\qquad v(0,s)=0,\qquad v_y(1,s)=0,\qquad v(y,0)=1.
\]

A product \(\sin(\lambda y)\,e^{-\lambda^2s}\) satisfies the equation and the inlet condition. The far-face condition requires \(\cos\lambda=0\), so \(\lambda_n=(2n+1)\pi/2\) with \(n=0,1,2,\dots\)

To find the amplitudes we need the modes to be orthogonal. For two modes \(\phi_m,\phi_n\) with \(\phi''=-\lambda^2\phi\), integration by parts gives

\[
(\lambda_m^2-\lambda_n^2)\int_0^1\phi_m\phi_n\,dy=\big[\phi_m\phi_n'-\phi_n\phi_m'\big]_0^1 .
\]

The right side vanishes at \(y=0\) because \(\phi=0\), and at \(y=1\) because \(\phi'=0\). Since \(\int_0^1\sin^2\lambda_ny\,dy=\tfrac12\), the amplitude for the initial deficit 1 is

\[
a_n=2\int_0^1\sin(\lambda_ny)\,dy=\frac{2(1-\cos\lambda_n)}{\lambda_n}=\frac{4}{(2n+1)\pi}.
\]

At the far face \(\sin\lambda_n=(-1)^n\), so

\[
u(L,t)=1-\sum_{n=0}^{\infty}\frac{4(-1)^n}{(2n+1)\pi}\exp\!\left[-\frac{(2n+1)^2\pi^2}{4}\frac{t}{\tau}\right].
\]

At \(t=\tau\) the second term carries \(e^{-9\pi^2/4}\) and is negligible, leaving

\[
u(L,\tau)\simeq1-\frac4\pi e^{-\pi^2/4}=0.892 .
\]

So after 14.5 ms the far face has reached 89% of the inlet concentration. A direct numerical solution of the diffusion equation also gives 0.892.

**Where \(L^2/2D\) comes from**

The same far face has a mean filling time, the average of \(t\) weighted by the rise \(du\). Integration by parts turns it into

\[
\int_0^\infty t\,u_t(L,t)\,dt=\int_0^\infty[1-u(L,t)]\,dt,
\]

because \(t(1-u)\) vanishes at both ends of the time range. Define \(W(x)=\int_0^\infty(1-u)\,dt\). Integrating the diffusion equation for \(1-u\) over all time gives

\[
D\,W''=(1-u)\big|_{t=\infty}-(1-u)\big|_{t=0}=0-1=-1 .
\]

With \(W'(L)=0\), one integration gives \(DW'=L-x\). With \(W(0)=0\), a second gives \(DW=Lx-x^2/2\). Therefore

\[
W(L)=\frac{L^2}{2D}=7.24\ \text{ms}.
\]

At that moment the blocked face is at 0.629 of the inlet value. Your random-walk estimate gives the same time, but \(\langle x^2\rangle=2Dt\) by itself describes unbounded spreading. The calculation above is what gives the time a meaning in a film.

**Where \(L^2/6D\) comes from**

Now let the far face remove every molecule that arrives, so \(u(L,t)=0\). The final state is the straight line \(1-x/L\), with steady outgoing flux \(D/L\) in units of the inlet concentration. Let \(v=1-x/L-u\) be the deficit from this line, and \(V(x)=\int_0^\infty v\,dt\). Initially \(u=0\), so the same time integration gives

\[
D\,V''=-\left(1-\frac xL\right),\qquad V(0)=V(L)=0 .
\]

Integrating twice, with a constant \(c\) and using \(V(0)=0\),

\[
D\,V'=-x+\frac{x^2}{2L}+c,\qquad D\,V=-\frac{x^2}{2}+\frac{x^3}{6L}+cx .
\]

The condition \(V(L)=0\) gives \(c=L/2-L/6=L/3\), and hence \(DV'(L)=-L/2+L/3=-L/6\).

The outgoing flux is \(-Du_x=D/L+Dv_x\), so it falls short of its steady value by \(-Dv_x\). The total shortfall over time is \(-DV'(L)=L/6\). Dividing by the steady flux gives

\[
t_{\rm lag}=\frac{L/6}{D/L}=\frac{L^2}{6D}=2.41\ \text{ms}.
\]

At late times the amount that has passed through is the steady flux times \(t-t_{\rm lag}\). The time lag is thus an intercept, and the flux is not yet steady then: it has reached 0.617 of its final value.

To see the state at \(\tau\), expand \(v\) in \(\sin(n\pi y)\), which vanishes at both faces. The amplitudes are

\[
2\int_0^1(1-y)\sin(n\pi y)\,dy=\frac{2}{n\pi}.
\]

The flux ratio is \(1+v_y(1,s)\). Since \(\cos n\pi=(-1)^n\),

\[
\frac{J(t)}{J_{\rm steady}}=1+2\sum_{n=1}^{\infty}(-1)^n e^{-n^2\pi^2t/\tau}.
\]

At \(t=\tau\) this is 0.9999. For an absorbing far face, 14.5 ms is ample.

**A film on silicon**

A silicon interface lies between these two limits. If it consumes oxygen at a rate proportional to the local concentration, with reaction velocity \(k\), then \(-Du_x=ku\) at \(x=L\). In scaled form this is \(-u_y=bu\), with \(b=kL/D\). The steady profile is a straight line satisfying both conditions:

\[
u_{\rm steady}=1-\frac{b}{1+b}\,y,\qquad u_{\rm steady}(1)=\frac1{1+b}.
\]

The deficit has modes \(\sin\beta y\) with \(\beta\cos\beta+b\sin\beta=0\). They are again orthogonal: at \(y=1\), \(\phi'=-b\phi\) makes the two boundary terms cancel. Using the mode condition, the integrals needed for the amplitude are

\[
\int_0^1u_{\rm steady}\sin\beta y\,dy
=\frac1\beta\left(1-\frac{\cos\beta}{1+b}\right)-\frac{b\sin\beta}{(1+b)\beta^2}=\frac1\beta,
\]

\[
\int_0^1\sin^2\beta y\,dy=\frac12-\frac{\sin\beta\cos\beta}{2\beta}
=\frac12\left(1+\frac{\cos^2\beta}{b}\right).
\]

Their ratio is the amplitude, so

\[
u(L,t)=\frac1{1+b}-\sum_\beta\frac{2\sin\beta}{\beta(1+\cos^2\beta/b)}\,e^{-\beta^2t/\tau}.
\]

For dry oxidation near one atmosphere at this temperature I take \(D/k=80\) nm, a rough value close to Deal–Grove data for (111) silicon, so \(b=100/80=1.25\). On (100) silicon the reaction is slower: \(D/k\) is nearer 115 nm, \(b\) is about 0.9, and the 98% found below becomes about 97%. The lowest root is \(\beta=2.1064\), and the steady far-face concentration is \(1/2.25=0.444\). At \(t=\tau\) it is 0.436, or 98% of the steady value. The reaction lowers the final concentration considerably, but \(\tau\) remains a good measure of the time needed to approach it.

**Does the film grow meanwhile?**

It does, but very little. Let \(C\) be the solubility of O₂ and \(N\) the number of O₂ molecules built into unit volume of new oxide. Each SiO₂ unit needs one O₂, so a rough density of 2.2 g/cm³ and a molar mass of 60.08 g/mol give \(N=2.21\times10^{22}\) cm⁻³. With a rough solubility \(C=5\times10^{16}\) cm⁻³, \(C/N=2.27\times10^{-6}\).

The steady molecular flux is \(C(D/L)\,b/(1+b)\). Dividing by \(N\) gives the growth speed, and multiplying by \(\tau=L^2/D\) gives the growth in one diffusion time at steady flux, which is an upper bound while the film is still filling:

\[
\Delta L=L\,\frac CN\,\frac b{1+b}
=(100\ \text{nm})(2.27\times10^{-6})(0.556)\approx1.3\times10^{-4}\ \text{nm}.
\]

Treating \(L\) as fixed is therefore safe here. At the same rate, 1 nm of new oxide takes about 115 s; on (100) silicon, with its smaller \(b\), it takes somewhat longer. Growth is this much slower than transit because the dissolved oxygen is so dilute compared with the oxygen needed to build the oxide.

**How far to trust 15 ms in a real furnace**

The example corresponds to a 100 nm oxide in a dry-oxygen furnace. Changing the gas in a furnace tube usually takes seconds or longer, so the sudden start assumed above is an idealization: within this model, the oxygen in the film follows such a slow change with a delay of only a few milliseconds. Since \(\ln\tau=\text{constant}+E/k_BT\) at fixed thickness,

\[
\frac{d\ln\tau}{dT}=-\frac{E}{k_BT^2}=-0.83\%\ \text{per K}.
\]

A furnace 10 K too cold gives 15.8 ms, and one 10 K too hot gives 13.3 ms. The activation energy matters more: changing it by 0.05 eV with the prefactor held fixed moves \(\tau\) to 9.2 ms (for 1.11 eV) or 22.9 ms (for 1.21 eV). The difference between 14.5 and 15 ms is thus unimportant. Slow entry from the gas or trapping in the glass would delay the filling further; the model includes neither, and I have not estimated their size.

For your exercise, write \(t\sim L^2/D=14.5\ \text{ms}\approx15\ \text{ms}\), and say that this is the characteristic diffusion time, not the arrival time of each molecule. The numerical output below lists the values for all three far-face conditions.

## Values computed for the example and the checks

```
Prefactor D0 = 2.7e-04 cm2/s
Activation energy E = 1.16 eV
Temperature T = 1273 K
Film thickness L = 100 nm = 1.0e-05 cm
Boltzmann constant = 8.6173e-05 eV/K
Thermal energy kB T = 0.1097 eV
E/(kB T) = 10.574 (no unit)
Boltzmann factor = 2.556e-05 (no unit)
Diffusivity D = 6.902e-09 cm2/s
tau = L^2/D = 14.49 ms = 0.01449 s
Mean filling time L^2/(2D) = 7.24 ms
  same, from numerical history = 7.24 ms
Time lag L^2/(6D) = 2.41 ms
  same, from numerical history = 2.41 ms
Blocked far face, concentration / inlet value (no unit):
  at L^2/(6D): 0.167
  at L^2/(2D): 0.629
  at L^2/D: 0.892
  at L^2/D, numerical: 0.892
Absorbing far face, flux / steady flux (no unit):
  at L^2/(6D): 0.617
  at L^2/D: 0.99990
Rough D/k = 80 nm
b = kL/D = 1.25 (no unit)
Lowest mode number beta = 2.1064 (no unit)
Reacting face, steady u = 0.444 (no unit)
Reacting face, u at tau = 0.436 (no unit)
  fraction of steady u = 0.982 (no unit)
Rough solubility C = 5.0e+16 cm^-3
Rough oxide density = 2.2 g/cm3
Molar mass of SiO2 = 60.08 g/mol
O2 built into oxide N = 2.21e+22 cm^-3
C/N = 2.27e-06 (no unit)
Oxide growth during tau = 1.26e-04 nm
Time to grow 1 nm at this rate = 115 s
d ln(tau)/dT = -0.831 percent per K
tau at 1263 K = 15.75 ms
tau at 1283 K = 13.34 ms
tau for E = 1.11 eV, same D0 = 9.2 ms
tau for E = 1.21 eV, same D0 = 22.9 ms
```
